# Mound formation from an uphill current: threshold and fastest wavelength: a program that tests the result

```python
"""Linear mound instability of a growing surface.

Result under test: with dh/dt = -dj/dx and j = n*m + K*m'', m = dh/dx,
a wave of wavenumber q grows at sigma = n*q**2 - K*q**4.
The fastest wavelength is 2*pi*sqrt(2*K/n), its rate is n**2/(4*K),
and waves longer than 2*pi*sqrt(K/n) are unstable.
h: height from the mean level (nm); n: uphill coefficient (nm^2/s);
K: smoothing coefficient (nm^4/s); m0: slope at which the nonlinear uphill current peaks before falling.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

n, K, m0 = 2.0, 200.0, 0.1
layer_height, deposition_rate = 0.2, 1.0


def sigma(q):
    return n * q**2 - K * q**4


def height_rate(h, dx, n_coef, K_coef, slope_scale=np.inf):
    """Conservative real-space differences on a periodic grid."""
    slope = (np.roll(h, -1, axis=0) - h) / dx
    curvature = (np.roll(slope, -1, axis=0) - 2 * slope
                 + np.roll(slope, 1, axis=0)) / dx**2
    current = n_coef * slope / (1 + (slope / slope_scale)**2)
    current = current + K_coef * curvature
    return -(current - np.roll(current, 1, axis=0)) / dx


def top_rate(length, n_coef=n, K_coef=K, points=96):
    """Largest growth rate in a periodic box, uniform mode removed."""
    matrix = height_rate(np.eye(points), length / points, n_coef, K_coef)
    matrix = (matrix + matrix.T) / 2 - np.ones((points, points)) / points
    return np.linalg.eigvalsh(matrix)[-1]


lambda_c = 2 * np.pi * np.sqrt(K / n)
lambda_star = 2 * np.pi * np.sqrt(2 * K / n)
q_star = 2 * np.pi / lambda_star
sigma_star = n**2 / (4 * K)

# Threshold and maximum found by varying the length of a small box.
# Second-order differences shift lengths by about 2e-4 relative.
lengths = np.linspace(40, 120, 41)
rates = np.array([top_rate(length) for length in lengths])
first = np.flatnonzero(rates > 0)[0]
box_threshold = brentq(top_rate, lengths[first - 1], lengths[first])
peak = int(np.argmax(rates))
assert 0 < peak < len(lengths) - 1
search = minimize_scalar(lambda length: -top_rate(length),
                         bounds=(lengths[peak - 1], lengths[peak + 1]),
                         method="bounded", options={"xatol": 1e-3})
box_fastest, box_rate = search.x, -search.fun
assert abs(box_threshold / lambda_c - 1) < 1e-3
assert abs(box_fastest / lambda_star - 1) < 1e-3
assert abs(box_rate / sigma_star - 1) < 1e-3

# A downhill current stabilises; without smoothing the finest wave wins.
downhill_rate = top_rate(1000.0, n_coef=-n)
assert downhill_rate < 0
coarse_rate = top_rate(100.0, K_coef=0.0, points=48)
fine_rate = top_rate(100.0, K_coef=0.0, points=96)
assert abs(fine_rate / coarse_rate - 4) < 1e-6

# Two-dimensional rate, obtained by differentiating the vector current.
x, y, qx, qy, ns, Ks = sp.symbols("x y qx qy n K", positive=True)
wave = sp.cos(qx * x + qy * y)
laplacian = sp.diff(wave, x, 2) + sp.diff(wave, y, 2)
jx = ns * sp.diff(wave, x) + Ks * sp.diff(laplacian, x)
jy = ns * sp.diff(wave, y) + Ks * sp.diff(laplacian, y)
rate_2d = -(sp.diff(jx, x) + sp.diff(jy, y))
q2 = qx**2 + qy**2
assert sp.simplify(sp.expand(rate_2d - (ns * q2 - Ks * q2**2) * wave)) == 0


def terrace_current(width, barrier_length, diffusion=1e5, cells=400):
    """Mean adatom current; positive x points to the ascending step."""
    dx = width / cells
    link = diffusion / dx
    left = diffusion / (barrier_length + dx / 2)
    right = diffusion / (dx / 2)
    matrix = np.diag(np.full(cells, 2 * link))
    matrix -= np.diag(np.full(cells - 1, link), 1)
    matrix -= np.diag(np.full(cells - 1, link), -1)
    matrix[0, 0] = link + left
    matrix[-1, -1] = link + right
    density = np.linalg.solve(matrix, np.full(cells, deposition_rate * dx))
    flux = np.concatenate(([-left * density[0]],
                           -link * np.diff(density),
                           [right * density[-1]]))
    return np.mean((flux[1:] + flux[:-1]) / 2)


terrace_width, barrier_length = 2.0, 8.0
terrace_numeric = terrace_current(terrace_width, barrier_length)
terrace_formula = (deposition_rate * terrace_width * barrier_length
                   / (2 * (terrace_width + barrier_length)))
terrace_no_barrier = terrace_current(terrace_width, 0.0)
assert abs(terrace_numeric / terrace_formula - 1) < 1e-3
assert abs(terrace_no_barrier) < 1e-4 * terrace_formula

# Growth of many waves at once from equal amplitudes and random phases.
# Grid error is largest for short waves; for waves 1 to 14, the ones
# compared with the formula, it is below 0.05 of the maximum rate.
box, points, run_time = 800.0, 400, 400.0
dx = box / points
positions = np.arange(points) * dx
rng = np.random.default_rng(7)
start = sum(1e-4 * np.cos(2 * np.pi * k * positions / box + phase)
            for k, phase in enumerate(rng.uniform(0, 2 * np.pi, 20), 1))
linear_matrix = height_rate(np.eye(points), dx, n, K)
run = solve_ivp(lambda t, h: height_rate(h, dx, n, K, m0), (0, run_time),
                start, method="Radau", jac=linear_matrix,
                t_eval=[run_time], rtol=1e-6, atol=1e-10)
assert run.success
before = np.abs(np.fft.rfft(start))
after = np.abs(np.fft.rfft(run.y[:, -1]))
modes = np.arange(1, 15)
measured = np.log(after[modes] / before[modes]) / run_time
predicted = sigma(2 * np.pi * modes / box)
assert np.max(np.abs(measured - predicted)) < 0.05 * sigma_star
strongest = 1 + int(np.argmax(after[1:21]))
allowed_best = 1 + int(np.argmax(sigma(2 * np.pi * np.arange(1, 21) / box)))
assert strongest == allowed_best

# Width of the amplified white spectrum; the formula is a late-time limit.
widths = []
for scaled_time, tolerance in ((10.0, 0.04), (40.0, 0.01)):
    q = np.linspace(0, 2 * q_star, 20001)
    weight = np.exp(2 * (sigma(q) / sigma_star - 1) * scaled_time)
    mean_q = np.sum(q * weight) / np.sum(weight)
    width = np.sqrt(np.sum((q - mean_q)**2 * weight) / np.sum(weight))
    width /= q_star
    limit = 1 / (4 * np.sqrt(scaled_time))
    assert abs(width / limit - 1) < tolerance
    widths.append((scaled_time, width, limit))

# One wave followed beyond the small-slope regime.
epsilon = 0.2
initial_amplitude = 0.01
linear_limit = epsilon * m0 / q_star
limit_time = np.log(linear_limit / initial_amplitude) / sigma_star
late_time = 1500.0
cells = 96
step = lambda_star / cells
cosine = np.cos(2 * np.pi * np.arange(cells) / cells)
instant_rate = 2 * np.mean(
    cosine * height_rate(linear_limit * cosine, step, n, K, m0))
rate_ratio = instant_rate / linear_limit / sigma_star
rate_ratio_formula = 1 - 1.5 * epsilon**2
assert abs(rate_ratio - rate_ratio_formula) < 0.004
single = solve_ivp(lambda t, h: height_rate(h, step, n, K, m0),
                   (0, late_time), initial_amplitude * cosine,
                   method="Radau", t_eval=[limit_time, late_time],
                   rtol=1e-6, atol=1e-9)
assert single.success
amplitude_limit, amplitude_late = 2 * np.mean(
    cosine[:, None] * single.y, axis=0)
epsilon_start = q_star * initial_amplitude / m0
amplitude_ratio = amplitude_limit / linear_limit
ratio_formula = 1 / np.sqrt(1 + 1.5 * (epsilon**2 - epsilon_start**2))
assert abs(amplitude_ratio - ratio_formula) < 0.004
linear_late = initial_amplitude * np.exp(sigma_star * late_time)
assert amplitude_late < 0.5 * linear_late

print(f"uphill coefficient n = {n:.1f} nm^2/s")
print(f"smoothing coefficient K = {K:.1f} nm^4/s")
print(f"slope scale m0 = {m0:.2f}")
print(f"layer height = {layer_height:.2f} nm")
print(f"deposition rate = {deposition_rate:.1f} layers/s")
print(f"mean film growth = {layer_height * deposition_rate:.2f} nm/s")
print(f"critical wavelength, formula = {lambda_c:.2f} nm")
print(f"critical wavelength, box search = {box_threshold:.2f} nm")
print(f"fastest wavelength, formula = {lambda_star:.2f} nm")
print(f"fastest wavelength, box search = {box_fastest:.2f} nm")
print(f"fastest wavenumber = {q_star:.5f} 1/nm")
print(f"maximum rate, formula = {sigma_star:.6f} 1/s")
print(f"maximum rate, box search = {box_rate:.6f} 1/s")
print(f"e-fold time = {1 / sigma_star:.1f} s")
print(f"layers per e-fold = {deposition_rate / sigma_star:.1f}")
print(f"top rate, downhill current, 1000 nm box = {downhill_rate:.3e} 1/s")
print(f"K=0 rate ratio on halving grid spacing = {fine_rate/coarse_rate:.4f}")
print(f"terrace width = {terrace_width:.1f} nm")
print(f"barrier length = {barrier_length:.1f} nm")
print(f"terrace current, numerical = {terrace_numeric:.5f} nm/s")
print(f"terrace current, formula = {terrace_formula:.5f} nm/s")
print(f"terrace current, no barrier = {abs(terrace_no_barrier):.5f} nm/s")
print(f"random-roughness box = {box:.1f} nm; time = {run_time:.1f} s")
for k in (4, 7, 9, 12, 14):
    print(f"wave {k}: length {box/k:.2f} nm, measured {measured[k-1]:.6f}, "
          f"formula {predicted[k-1]:.6f} 1/s")
print(f"strongest wave number in box = {strongest}")
for scaled_time, width, limit in widths:
    print(f"relative width at sigma*t={scaled_time:.0f}: "
          f"sum {width:.5f}, limit {limit:.5f}")
print(f"initial single-wave amplitude = {initial_amplitude:.3f} nm")
print(f"chosen slope amplitude / m0 = {epsilon:.2f}")
print(f"linear amplitude at that slope = {linear_limit:.4f} nm")
print(f"time to that slope, linear = {limit_time:.1f} s")
print(f"layers deposited by then = {deposition_rate * limit_time:.1f}")
print(f"instant rate / maximum rate, numerical = {rate_ratio:.5f}")
print(f"instant rate / maximum rate, formula = {rate_ratio_formula:.5f}")
print(f"full amplitude at that time = {amplitude_limit:.4f} nm")
print(f"full / linear amplitude, numerical = {amplitude_ratio:.5f}")
print(f"full / linear amplitude, formula = {ratio_formula:.5f}")
print(f"late time = {late_time:.1f} s")
print(f"late amplitude, full = {amplitude_late:.3f} nm")
print(f"late amplitude, linear = {linear_late:.3f} nm")
print("verified")
```

Printed output:

```
uphill coefficient n = 2.0 nm^2/s
smoothing coefficient K = 200.0 nm^4/s
slope scale m0 = 0.10
layer height = 0.20 nm
deposition rate = 1.0 layers/s
mean film growth = 0.20 nm/s
critical wavelength, formula = 62.83 nm
critical wavelength, box search = 62.82 nm
fastest wavelength, formula = 88.86 nm
fastest wavelength, box search = 88.84 nm
fastest wavenumber = 0.07071 1/nm
maximum rate, formula = 0.005000 1/s
maximum rate, box search = 0.005000 1/s
e-fold time = 200.0 s
layers per e-fold = 200.0
top rate, downhill current, 1000 nm box = -7.924e-05 1/s
K=0 rate ratio on halving grid spacing = 4.0000
terrace width = 2.0 nm
barrier length = 8.0 nm
terrace current, numerical = 0.80000 nm/s
terrace current, formula = 0.80000 nm/s
terrace current, no barrier = 0.00000 nm/s
random-roughness box = 800.0 nm; time = 400.0 s
wave 4: length 200.00 nm, measured 0.001779, formula 0.001779 1/s
wave 7: length 114.29 nm, measured 0.004216, formula 0.004218 1/s
wave 9: length 88.89 nm, measured 0.005000, formula 0.005000 1/s
wave 12: length 66.67 nm, measured 0.002026, formula 0.001985 1/s
wave 14: length 57.14 nm, measured -0.004917, formula -0.005054 1/s
strongest wave number in box = 9
relative width at sigma*t=10: sum 0.08114, limit 0.07906
relative width at sigma*t=40: sum 0.03977, limit 0.03953
initial single-wave amplitude = 0.010 nm
chosen slope amplitude / m0 = 0.20
linear amplitude at that slope = 0.2828 nm
time to that slope, linear = 668.5 s
layers deposited by then = 668.5
instant rate / maximum rate, numerical = 0.94197
instant rate / maximum rate, formula = 0.94000
full amplitude at that time = 0.2749 nm
full / linear amplitude, numerical = 0.97180
full / linear amplitude, formula = 0.97132
late time = 1500.0 s
late amplitude, full = 1.620 nm
late amplitude, linear = 18.080 nm
verified
```
